**Impact-ionization threshold and the energy kept by the carriers**

For direct parabolic bands of equal mass, the program confirms that the threshold is 3/2 of the band gap and that each of the three final carriers keeps 1/6 of the gap. Here `gap` is the band gap, `E0` the initiating electron's kinetic energy, `k` a wavevector and `alpha` the nonparabolicity in E(1 + alpha E) = k²/(2m). A constrained search over all final wavevectors uses only the conservation laws, and its results are asserted against the formulas for equal masses, unequal masses and a shared anisotropic mass tensor. Further assertions cover the energy range of one carrier above threshold, the onset at twice the gap for a carrier at rest, and the loss of the threshold in strongly nonparabolic bands. For a 3.4 eV gap the output gives a threshold of 5.1 eV and 0.567 eV for each carrier. It also shows that a heavy hole lowers the threshold to about 3.8 eV, or about 4.2 eV with a nonparabolic electron band. The material inputs are rough typical values for gallium nitride, and the model bands, including the nonparabolic one, are not realistic at the wavevectors needed. All these thresholds therefore illustrate the models and do not predict that material's threshold.

## Numerical verification

```python
"""
Result under test: in direct, parabolic bands of equal mass, the least kinetic
energy with which an electron can create an electron-hole pair is 3/2 of the
gap, and each of the three final carriers then keeps 1/6 of the gap.

Symbols: gap = band gap; E0 = kinetic energy of the initiating electron;
k = wavevector; alpha = nonparabolicity in E(1 + alpha E) = k^2/(2m).
The searches use scaled units: gap = 1, electron mass = 1, hbar = 1.
The worked example uses eV and angstrom. Kinetic energies are measured from
the band edge of each carrier. Material inputs are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import ai_zeros

rng = np.random.default_rng(7)


def parabolic(mass):
    """Kinetic energy of a wavevector; mass is a number or three axis masses."""
    return lambda k: 0.5 * np.sum(np.asarray(k) ** 2 / mass)


def nonparabolic(alpha):
    """Positive root of E(1 + alpha E) = k^2/2, written without cancellation."""
    def energy(k):
        k2 = np.sum(np.asarray(k) ** 2)
        return k2 / (1 + np.sqrt(1 + 2 * alpha * k2))
    return energy


def search_threshold(electron, hole, at_rest=()):
    """Minimise E0 over two electrons and the removed valence electron."""
    def unpack(x):
        k = np.array(x).reshape(3, 3)
        for index in at_rest:
            k[index] = 0.0
        return k

    def initial_energy(x):
        k = unpack(x)
        return electron(k[0] + k[1] - k[2])

    def balance(x):
        k = unpack(x)
        valence_energy = -1.0 - hole(k[2])
        return (initial_energy(x) + valence_energy
                - electron(k[0]) - electron(k[1]))

    best = None
    for _ in range(8):
        direction = rng.normal(size=3)
        direction /= np.linalg.norm(direction)
        start = np.outer([0.7, 0.7, -0.7], direction)
        start = start + 0.15 * rng.normal(size=(3, 3))
        found = minimize(initial_energy, start.ravel(), method="SLSQP",
                         constraints={"type": "eq", "fun": balance},
                         options={"ftol": 1e-12, "maxiter": 400})
        if abs(balance(found.x)) < 1e-7:
            if best is None or found.fun < best.fun:
                best = found
    assert best is not None, "no state satisfying the conservation laws"
    k = unpack(best.x)
    return best.fun, np.array([electron(k[0]), electron(k[1]), hole(k[2])])


def mass_formula(hole_ratio):
    """Threshold and final energies over the gap; hole_ratio = mh/me."""
    total = 2 + hole_ratio
    threshold = total / (1 + hole_ratio)
    shares = threshold * np.array([1, 1, hole_ratio]) / total ** 2
    return threshold, shares


# Equal masses: the stated result, from the conservation laws alone.
# Energies at a flat minimum are less sharp than the minimum value itself.
threshold, kept = search_threshold(parabolic(1.0), parabolic(1.0))
assert abs(threshold - 3 / 2) < 1e-5
assert np.allclose(kept, 1 / 6, atol=2e-3)
searched_threshold, searched_kept = threshold, kept

# Splitting off the common motion of three arbitrary wavevectors.
vectors = rng.normal(size=(3, 3))
total_k = vectors.sum(axis=0)
assert np.isclose(np.sum(vectors ** 2), np.sum(total_k ** 2) / 3
                  + np.sum((vectors - total_k / 3) ** 2))

# Unequal masses, including the ratio used in the example.
for ratio in (0.5, 3.0, 7.0):
    threshold, kept = search_threshold(parabolic(1.0), parabolic(ratio))
    expected, shares = mass_formula(ratio)
    assert abs(threshold - expected) < 1e-5
    assert np.allclose(kept, shares, atol=2e-3)
    assert abs(kept.sum() - 1 / (1 + ratio)) < 1e-4

# One anisotropic mass tensor common to all carriers changes nothing.
tensor = np.array([1.0, 1.0, 3.0])
threshold, kept = search_threshold(parabolic(tensor), parabolic(tensor))
assert abs(threshold - 3 / 2) < 1e-5
assert np.allclose(kept, 1 / 6, atol=2e-3)

# One carrier at rest, electron or hole, first becomes possible at twice the gap.
for resting in (0, 2):
    threshold, _ = search_threshold(parabolic(1.0), parabolic(1.0), (resting,))
    assert abs(threshold - 2.0) < 1e-5


def extreme_energy(initial, sign):
    """Least (sign=+1) or greatest (sign=-1) energy of one final carrier."""
    k0 = np.array([np.sqrt(2 * initial), 0.0, 0.0])
    energy = parabolic(1.0)

    def balance(x):
        return (initial - 1 - energy(x[:3]) - energy(x[3:])
                - energy(k0 - x[:3] - x[3:]))

    values = []
    for _ in range(6):
        start = np.tile(k0 / 3, 2) + 0.1 * rng.normal(size=6)
        found = minimize(lambda x: sign * energy(x[:3]), start, method="SLSQP",
                         constraints={"type": "eq", "fun": balance},
                         options={"ftol": 1e-12, "maxiter": 400})
        if abs(balance(found.x)) < 1e-7:
            values.append(sign * found.fun)
    assert values
    return min(values) if sign > 0 else max(values)


def energy_range(initial, gap_value):
    centre = np.sqrt(initial) / 3
    spread = 2 / 3 * np.sqrt(initial - 1.5 * gap_value)
    return (centre - spread) ** 2, (centre + spread) ** 2


for initial in (1.53, 1.7):
    low, high = energy_range(initial, 1.0)
    assert abs(extreme_energy(initial, 1) - low) < 1e-4
    assert abs(extreme_energy(initial, -1) - high) < 1e-4


def collinear_threshold(electron, hole):
    """Threshold with all wavevectors on one line and equal final electrons."""
    def best_split(k0):
        return minimize_scalar(
            lambda k: 2 * electron(k) + hole(k0 - 2 * k),
            bounds=(0, k0 / 2), method="bounded", options={"xatol": 1e-10})

    k0 = brentq(lambda q: electron(q) - 1 - best_split(q).fun, 0.5, 20)
    k = best_split(k0).x
    return electron(k0), k0, electron(k), hole(k0 - 2 * k)


# Rough inputs in the regime of gallium nitride power devices.
gap = 3.4                  # eV
electron_mass = 0.2        # free-electron masses
heavy_hole = 1.4           # free-electron masses
hole_range = (1.0, 2.0)    # free-electron masses
field_MV_cm = 3.0
lattice_a, lattice_c = 3.2, 5.2   # angstrom
phonon = 0.09              # eV
density_cm3 = 1e17
gap_slope = 5e-4           # eV/K, decrease of the gap on heating
room_T, working_T = 300.0, 450.0  # K

hartree = const.physical_constants["Hartree energy in eV"][0]
kinetic_unit = const.hbar ** 2 / (2 * const.m_e * const.e) * 1e20  # eV A^2
field = field_MV_cm * 1e8 * 1e-10                                # V/A
kinetic_factor = kinetic_unit / electron_mass


def wave_number(energy_eV):
    return np.sqrt(energy_eV / kinetic_factor)


# Nonparabolic bands: a two-band estimate of alpha times the gap.
alpha_gap = (1 - electron_mass) ** 2
curved = nonparabolic(alpha_gap)
both_E, both_k, both_e, both_h = collinear_threshold(curved, curved)
rest = 1 / (2 * alpha_gap)
offset = 2 * rest - 1
closed = (8 * rest ** 2 / offset - offset) / 2 - rest
assert abs(both_E - closed) < 1e-6
assert both_E > 1.5
hole_ratio = heavy_hole / electron_mass
mixed_E, mixed_k, mixed_e, mixed_h = collinear_threshold(
    curved, parabolic(hole_ratio))
search_E, search_kept = search_threshold(curved, parabolic(hole_ratio))
assert abs(search_E - mixed_E) < 1e-5
assert np.allclose(search_kept, [mixed_e, mixed_e, mixed_h], atol=2e-3)
# At alpha*gap = 1 and above no initial wavevector releases enough energy.
for strong in (1.0, 1.2):
    band = nonparabolic(strong)
    released = [band(q) - 3 * band(q / 3) for q in np.geomspace(0.1, 1e3, 200)]
    assert max(released) < 1.0
k_scale = wave_number(gap) / np.sqrt(2)  # converts scaled wavevectors to 1/A

# Main example.
threshold_eV = 1.5 * gap
kept_eV = gap / 6
k_initial = wave_number(threshold_eV)
k_final = wave_number(kept_eV)
assert np.isclose(k_initial, 3 * k_final)
assert np.isclose(threshold_eV, gap + 3 * kept_eV)
low_eV, high_eV = energy_range(threshold_eV + 0.1, gap)

# Field blur: energy scale at which field work equals confinement energy.
blur = (kinetic_factor * field ** 2) ** (1 / 3)
points = 1500
step = 15 * blur / field / (points + 1)
position = step * np.arange(1, points + 1)
ground = eigh_tridiagonal(
    2 * kinetic_factor / step ** 2 + field * position,
    np.full(points - 1, -kinetic_factor / step ** 2),
    select="i", select_range=(0, 0), eigvals_only=True)[0]
assert abs(ground / blur + ai_zeros(1)[0][0]) < 1e-3

# Interband tunnelling: semiclassical exponent across a two-band gap.
exponent = 2 / field * quad(
    lambda E: np.sqrt(max(E * (1 - E / gap), 0) / kinetic_factor), 0, gap)[0]
assert np.isclose(exponent, np.pi * gap ** 1.5
                  / (4 * field * np.sqrt(kinetic_factor)), rtol=1e-6)

# Occupation bound for any distribution that does not increase with energy.
density = density_cm3 * 1e-24
occupation_bound = density / (k_final ** 3 / (3 * np.pi ** 2))
for carrier_kT in (0.03, 0.3, 1.0):
    k_top = wave_number(40 * carrier_kT)
    norm = quad(lambda k: k ** 2 / np.pi ** 2
                * np.exp(-kinetic_factor * k ** 2 / carrier_kT), 0, k_top)[0]
    occupation = density / norm * np.exp(-kept_eV / carrier_kT)
    assert occupation <= occupation_bound

# Event with phonon emission and all three carriers at rest.
assisted_E = gap + phonon
assisted_k = wave_number(assisted_E)
edge_c = np.pi / lattice_c
edge_plane = 2 * np.pi / (np.sqrt(3) * lattice_a)
assert assisted_k < min(edge_c, edge_plane)

heavy_threshold, heavy_shares = mass_formula(hole_ratio)
range_thresholds = [gap * mass_formula(m / electron_mass)[0] for m in hole_range]
gap_drop = gap_slope * (working_T - room_T)
thermal = const.k * working_T / const.e


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("SEARCH, EQUAL MASSES")
show("threshold / gap", searched_threshold, digits=6)
print("kept / gap:", " ".join(f"{value:.4f}" for value in searched_kept))
print("EXAMPLE, ROUGH INPUTS")
show("gap", gap, "eV")
show("electron mass (hole equal)", electron_mass, "m0")
show("field", field_MV_cm, "MV/cm")
print("EQUAL-MASS PARABOLIC MODEL")
show("threshold", threshold_eV, "eV")
show("threshold, converted", threshold_eV / hartree, "hartree")
show("kept by each carrier", kept_eV, "eV")
show("kept by each, converted", kept_eV / hartree, "hartree")
show("kept by all three", 3 * kept_eV, "eV")
show("initial wavevector", k_initial, "1/A")
show("each final wavevector", k_final, "1/A")
show("unbalanced k if E0 = gap", wave_number(gap), "1/A")
show("collision-free path to threshold", threshold_eV / field, "A")
show("collision-free path to gap energy", gap / field, "A")
show("0.1 eV above: least carrier energy", low_eV, "eV")
show("0.1 eV above: greatest energy", high_eV, "eV")
show("one carrier can rest from E0", 2 * gap, "eV")
print("HEAVY HOLE, PARABOLIC")
show("hole mass", heavy_hole, "m0")
show("threshold", heavy_threshold * gap, "eV")
show("kept by each electron", heavy_shares[0] * gap, "eV")
show("kept by hole", heavy_shares[2] * gap, "eV")
for mass, value in zip(hole_range, range_thresholds):
    show(f"threshold, hole mass {mass:.1f} m0", value, "eV")
print("NONPARABOLIC BANDS")
show("alpha", alpha_gap / gap, "1/eV")
show("equal masses: threshold", both_E * gap, "eV")
show("equal masses: initial k", both_k * k_scale, "1/A")
show("heavy parabolic hole: threshold", mixed_E * gap, "eV")
show("heavy hole: initial k", mixed_k * k_scale, "1/A")
show("heavy hole: each electron keeps", mixed_e * gap, "eV")
show("heavy hole: hole keeps", mixed_h * gap, "eV")
show("zone edge along c", edge_c, "1/A")
show("zone edge in plane", edge_plane, "1/A")
print("OTHER NEGLECTED EFFECTS")
show("phonon energy", phonon, "eV")
show("phonon emission, all at rest: E0", assisted_E, "eV")
show("phonon wavevector needed", assisted_k, "1/A")
show("field blur of energy", blur, "eV", 2)
show("tunnelling exponent", exponent, digits=3)
show("tunnelling factor", np.exp(-exponent), digits=1)
show("carrier density", density_cm3, "1/cm3")
show("final-state occupation below", occupation_bound, digits=2)
show("working temperature", working_T, "K")
show("thermal energy kT there", thermal, "eV", 2)
show("gap drop from 300 K", gap_drop, "eV", 2)
show("threshold drop from 300 K", 1.5 * gap_drop, "eV", 2)
print("finished without a failed check")
```

Output:

```
SEARCH, EQUAL MASSES
threshold / gap: 1.5
kept / gap: 0.1667 0.1667 0.1667
EXAMPLE, ROUGH INPUTS
gap: 3.4 eV
electron mass (hole equal): 0.2 m0
field: 3 MV/cm
EQUAL-MASS PARABOLIC MODEL
threshold: 5.1 eV
threshold, converted: 0.1874 hartree
kept by each carrier: 0.5667 eV
kept by each, converted: 0.02082 hartree
kept by all three: 1.7 eV
initial wavevector: 0.5174 1/A
each final wavevector: 0.1725 1/A
unbalanced k if E0 = gap: 0.4225 1/A
collision-free path to threshold: 170 A
collision-free path to gap energy: 113.3 A
0.1 eV above: least carrier energy: 0.3017 eV
0.1 eV above: greatest energy: 0.9427 eV
one carrier can rest from E0: 6.8 eV
HEAVY HOLE, PARABOLIC
hole mass: 1.4 m0
threshold: 3.825 eV
kept by each electron: 0.04722 eV
kept by hole: 0.3306 eV
threshold, hole mass 1.0 m0: 3.967 eV
threshold, hole mass 2.0 m0: 3.709 eV
NONPARABOLIC BANDS
alpha: 0.1882 1/eV
equal masses: threshold: 11.14 eV
equal masses: initial k: 1.346 1/A
heavy parabolic hole: threshold: 4.245 eV
heavy hole: initial k: 0.6332 1/A
heavy hole: each electron keeps: 0.09792 eV
heavy hole: hole keeps: 0.6493 eV
zone edge along c: 0.6042 1/A
zone edge in plane: 1.134 1/A
OTHER NEGLECTED EFFECTS
phonon energy: 0.09 eV
phonon emission, all at rest: E0: 3.49 eV
phonon wavevector needed: 0.428 1/A
field blur of energy: 0.26 eV
tunnelling exponent: 37.6
tunnelling factor: 5e-17
carrier density: 1e+17 1/cm3
final-state occupation below: 0.00058
working temperature: 450 K
thermal energy kT there: 0.039 eV
gap drop from 300 K: 0.075 eV
threshold drop from 300 K: 0.11 eV
finished without a failed check
```
